# Why lattice polarisation screens shallow donors but barely changes exciton orbits

A model semiconductor sheet lies on a polar oxide. With electronic screening alone, a donor ion 5 nm above the sheet binds an electron by 54.1 meV; letting the oxide lattice respond cuts this to about 18 meV. The same lattice moves the mean-square electron–hole separation of an exciton in the sheet by about 5% of the way from its electronic-screening value to its static-screening value. Both pairs face the same oxide. They differ in how fast their charges move, and in whether one charge stands still.

## The layered response

The sheet is at $z=0$, with the oxide below and a nonpolar coating of permittivity $\epsilon_t$ above. The oxide has one polar mode of transverse energy $\omega_T$, and its permittivity $\epsilon(\omega)$ has a static value far below the mode and a smaller, electronic value far above it. In between, with damping neglected, it diverges at $\omega_T$ and changes sign. Throughout, $\omega$ is an energy, $C=e^2/4\pi\varepsilon_0=1440$ meV nm, binding energies are positive, bands are parabolic and the lattice is at zero temperature.

Put a unit charge at height $d$. For in-plane wavevector $q$, its potential energy with a second unit charge is

$$\phi=\frac{2\pi C}{\epsilon_t q}e^{-q|z-d|}+Ae^{-qz}\ (z>0),\qquad \phi=Be^{qz}\ (z<0).$$

Continuity gives $A=B-2\pi Ce^{-qd}/(\epsilon_tq)$. The polarised sheet carries an induced charge proportional to $-q^2\phi$, which defines its screening length $r_0$ through

$$\epsilon_t\phi'(0^+)-\epsilon\,\phi'(0^-)=2r_0q^2\phi(0).$$

Inserting the potentials gives $2\pi Ce^{-qd}-\epsilon_tqA-\epsilon qB=2r_0q^2B$. Eliminating $A$ gives $4\pi Ce^{-qd}=qB(\epsilon_t+\epsilon+2r_0q)$, so

$$B=W(q,\omega)\,e^{-qd},\qquad W=\frac{2\pi C}{q[\kappa(\omega)+r_0q]},\qquad \kappa=\frac{\epsilon_t+\epsilon(\omega)}2 .$$

For a single mode,

$$\kappa(\omega)=\kappa_\infty+(\kappa_0-\kappa_\infty)\frac{\omega_T^2}{\omega_T^2-\omega^2}.$$

Write $a=\kappa_\infty+r_0q$ and $b=\kappa_0+r_0q$. Over a common denominator,

$$\frac1{\kappa+r_0q}=\frac{\omega_T^2-\omega^2}{a(\omega_q^2-\omega^2)}
=\frac1a-\frac{\omega_q^2-\omega_T^2}{a(\omega_q^2-\omega^2)},\qquad \omega_q^2=\omega_T^2\frac ba .$$

Since $(\omega_q^2-\omega_T^2)/a=\omega_T^2(b-a)/a^2=\omega_q^2(1/a-1/b)$, the interaction splits into an electronic part and one lattice resonance:

$$W(q,\omega)=W_\infty-\Delta W\frac{\omega_q^2}{\omega_q^2-\omega^2},\qquad \Delta W=W_\infty-W_0 .$$

At $\omega=0$ this is the static interaction $W_0$. Far above $\omega_q$ it is $W_\infty$. Bound charges do not have one frequency, however, so the lattice must be treated as a dynamical partner.

## How strongly the lattice couples

Let $b_q$ annihilate a phonon and $\rho_q$ be the charge coupled to it. The coupling is $\sum_qM_q(\rho_qb_q+\mathrm{h.c.})$, where $\sum_q$ means $\int d^2q/(2\pi)^2$. For a charge at rest, completing the square gives the energy $-\sum_qM_q^2|\rho_q|^2/\omega_q$. Electrostatics gives the same energy as $-\frac12\sum_q\Delta W|\rho_q|^2$. Hence

$$M_q^2=\tfrac12\omega_q\Delta W .$$

A point charge at rest in the sheet gains

$$\frac12\sum_q\Delta W=\frac C2\int_0^\infty\!dq\left(\frac1a-\frac1b\right)=\frac{C}{2r_0}\ln\frac{\kappa_0}{\kappa_\infty}.$$

The example uses rough MoS$_2$-like sheet values: electron mass 0.50, hole mass 0.60 (in free-electron masses) and $r_0=4$ nm. The oxide has rough HfO$_2$-like values: $\epsilon=5$ electronic, 20 static, $\omega_T=12$ meV. With $\epsilon_t=2$, $\kappa_\infty=3.5$ and $\kappa_0=11$. The gain is $(1440/8)\ln(11/3.5)=206$ meV. The coupled mode has energy $12\sqrt{11/3.5}=21.3$ meV at $q=0$ and falls towards 12 meV at large $q$.

A mobile carrier gains less, because it recoils when it emits a virtual phonon. To second order in the coupling, a free carrier of mass $m$ at rest gains

$$P=\sum_q\frac{M_q^2}{\omega_q+\hbar^2q^2/2m}.$$

Numerical integration gives $P_e=55.8$ meV for the electron and $P_h=58.9$ meV for the hole. A bound state with internal Hamiltonian $H$ and energy $E$ gains

$$L=\sum_qM_q^2\left\langle\rho_q^\dagger\frac1{H-E+\omega_q+K_q}\rho_q\right\rangle,$$

where $K_q$ is the recoil energy of the whole pair, zero for a fixed donor. The denominator is the cost of one phonon plus the accompanying electronic excitation. It compares the speed of the lattice with that of the pair.

## The donor: one charge at zero frequency

For a fixed ion at height $d$ and an electron at $\mathbf r$, $\rho_q=G-e^{-i\mathbf q\cdot\mathbf r}$ with $G=e^{-qd}$. The ion's coupling does not depend on time, so a displacement of the oscillators, $b_q=c_q-M_qG/\omega_q$, removes it. The phonon energy becomes

$$\omega_qb_q^\dagger b_q=\omega_qc_q^\dagger c_q-M_qG(c_q+c_q^\dagger)+\frac{M_q^2G^2}{\omega_q},$$

and the coupling becomes

$$M_q\left[(G-e^{-i\mathbf q\cdot\mathbf r})c_q+\mathrm{h.c.}\right]-\frac{M_q^2G}{\omega_q}\left[2G-2\cos(\mathbf q\cdot\mathbf r)\right].$$

In the sum, the terms $\pm M_qG(c_q+c_q^\dagger)$ cancel. What remains, besides $\omega_qc_q^\dagger c_q$, is

$$-M_q(e^{-i\mathbf q\cdot\mathbf r}c_q+\mathrm{h.c.})-\frac{M_q^2G^2}{\omega_q}+\Delta W\,G\cos(\mathbf q\cdot\mathbf r),$$

where $2M_q^2/\omega_q=\Delta W$ was used. The constant is the ion's own lattice energy, also present after ionisation. Summed over $q$, the last term is a repulsion that turns the electronic attraction $-W_\infty$ into $-W_0$. Within this linear model the step is exact: the ion's potential is statically screened however fast the electron moves.

The electron still has its own phonon coupling. With $B_0$ the binding energy in the static potential,

$$B_D=B_0+L_e-P_e .$$

If phonons are fast compared with the orbit, $\omega_q$ dominates the electronic excitation energies at the wavevectors that matter. The electron then carries nearly the same cloud bound or free, so $L_e-P_e$ is small and $B_D$ lies near $B_0$.

The remote donor approaches this case. Solving the radial Schrödinger equation on a grid gives $B_0=16.0$ meV and an rms radius of 5.0 nm. Excitation to any other bound level costs less than 16.0 meV, while at $q=1/(5.0\ \text{nm})$ the phonon energy is $12\sqrt{11.8/4.3}=19.9$ meV. The separation of scales is modest, but the clouds are similar: summing over intermediate states, by solving a linear equation for each $q$ and angular momentum, gives $L_e=58.2$ meV. Thus $B_D=16.0+58.2-55.8=18.4$ meV.

A donor need not be shallow. An ion in the sheet itself binds by 105.2 meV in the static potential, and $L_e=85.4$ meV raises this to about 135 meV. Its electron is fast, yet the result is far below the electronic-only 320.6 meV, because the ion is still statically screened. This second-order value is only an estimate: the orbit was held at its static-potential shape, although the extra lattice gain $L_e-P_e\approx30$ meV is large enough to alter it.

## The exciton: both charges move

For an exciton at rest with relative coordinate $\mathbf r$ and total mass $m_t=m_e+m_h$,

$$\rho_q=e^{i(m_e/m_t)\mathbf q\cdot\mathbf r}-e^{-i(m_h/m_t)\mathbf q\cdot\mathbf r}.$$

Expanding for small $qr$, the constants cancel and the linear terms add to $i\mathbf q\cdot\mathbf r$, since the mass fractions sum to one. Long waves therefore see a dipole, not a charge. The average of this dipole over a round orbit is zero, so it acts by exciting the pair. For equal masses the average of the full $\rho_q$ vanishes at every $q$, because inversion of $\mathbf r$ exchanges its two terms. No fixed ion is left for the lattice to surround.

Starting from the binding energy $B_\infty$ with electronic screening, the energy needed to separate the pair into free carriers with relaxed clouds is

$$B_X=B_\infty+L_X-P_e-P_h .$$

The example has $B_\infty=250.8$ meV and $L_X=4.6$ meV. The mean number of phonons in the exciton's cloud, obtained by squaring the denominator in $L$, is $N_X=0.015$. The ratio $L_X/N_X\approx300$ meV is therefore a weighted mean of that denominator. It is about 14 times the largest phonon energy: exciting the pair and setting it in recoil cost far more than the phonon, and this suppresses the lattice response.

The orbit gives a measure that does not involve free carriers. Add a weak potential $\lambda r^2$ to the pair. The derivative of the total energy with respect to $\lambda$ is the mean-square separation, so

$$\langle r^2\rangle=\langle r^2\rangle_\infty-\left.\frac{dL_X}{d\lambda}\right|_{\lambda=0}.$$

A finite difference gives an rms separation of 1.27 nm, against 1.23 nm with electronic screening and 1.92 nm with static screening. In squares, the lattice supplies $(1.61-1.51)/(3.69-1.51)\approx5\%$ of the change.

## Dissociation is a different question

| Pair | Electronic only (meV) | Static (meV) | With dynamic lattice (meV) |
|---|---:|---:|---:|
| Exciton | 251 | 71 | 141 |
| Donor in sheet | 321 | 105 | 135 |
| Remote donor | 54 | 16 | 18 |

The exciton's dissociation energy is not mainly electronic here. It falls by 110 meV, or 61% of the difference between its electronic and static values; the remote donor's falls by 94% of the corresponding difference. Yet the bound exciton hardly changes. What moves is the threshold: separated carriers gain $55.8+58.9=114.7$ meV from clouds that the nearly neutral pair lacks. Measured from band edges with an unrelaxed lattice, the exciton level lies $250.8+4.6=255.4$ meV deep, within 2% of the electronic result.

Raising the phonon energy while holding all permittivities fixed isolates the role of frequency. With $\omega_T=48$ meV, $B_X$ drops from 141 to 100 meV, while the remote donor moves only from 18.4 to 16.8 meV. For a very fast lattice $\omega_q$ dominates every denominator, and

$$P_e+P_h-L_X\to\frac12\sum_q\Delta W\left[2-\langle|\rho_q|^2\rangle\right]=\sum_q\Delta W\langle\cos\mathbf q\cdot\mathbf r\rangle,$$

because $|\rho_q|^2=2-2\cos\mathbf q\cdot\mathbf r$. This is the full static lattice repulsion, 195 meV in the electronic orbit. The resulting 56 meV lies below the static value of 71 meV because the orbit has not been allowed to expand.

The opposite limit needs care. If $P$ is dominated by wavevectors so small that $\omega_q$ and $1/a-1/b$ are nearly constant, then

$$P\approx\frac C2\left(\frac1{\kappa_\infty}-\frac1{\kappa_0}\right)\int_0^\infty\frac{\omega\,dq}{\omega+\hbar^2q^2/2m}
=\frac{\pi C}{4}\left(\frac1{\kappa_\infty}-\frac1{\kappa_0}\right)\frac{\sqrt{2m\omega}}\hbar .$$

Second order thus predicts that the threshold shift vanishes as $\sqrt\omega$. At fixed permittivities this prediction fails for a slow enough lattice, because a carrier can dig a static well and sit in it.

The remote donor's orbit supplies a bound. Let $F_q$ be the Fourier transform of its electron density. The well energy $\frac12\sum_q\Delta WF_q^2$ is 29.2 meV. The ion's static attraction in the sheet never exceeds $C/(\kappa_0d)=1440/55=26.2$ meV, so the orbit's kinetic energy is below $26.2-16.0=10.2$ meV. A free electron placed in this orbit therefore gains at least $29.2-10.2=19.0$ meV, whatever the phonon energy. At $10^{-4}$ of the actual phonon energy, second order allows it only about 1 meV. The dissociation threshold does not return to its rigid-lattice value in that limit.

At the actual phonon energy the coupling is intermediate rather than weak: in second order the free electron's cloud already holds about two phonons, so higher orders must be estimated. Feynman's variational method, which couples the electron to a fictitious mass by a spring, shows that the gain is at least 58.9 meV, against 55.8 meV in second order. The correction of at least 3 meV is as large as the remote donor's small difference $L_e-P_e=2.4$ meV. That donor's binding is thus uncertain by a few meV unless the corrections to bound and free states largely cancel. The exciton's dissociation energy of 141 meV uses the same second-order cloud energies. For the hole the same method gives at least 62.3 meV against 58.9 meV, so the dissociation energy is probably too high by at least 6 meV, since the bound exciton's cloud, with only 0.015 phonons, should need little correction of its own.

## Choosing the permittivity

For an exciton's orbit and its level below unrelaxed band edges, use the electronic permittivity, provided that internal excitations cost many phonon energies. Then estimate $L_X$ as the lattice correction. For dissociation into relaxed carriers, also subtract the free-carrier cloud energies $P_e+P_h$; quoting the electronic binding energy would overstate this energy by roughly 110 meV in the example.

For a donor, start from the static potential. Its binding energy is a first estimate when the orbit's excitations cost less than a phonon and the coupling to the lattice is not too strong; for the remote donor it lies 13% below the second-order result. For a faster electron, calculate its bound and free clouds separately. A binding energy should not be compared with a measured energy until the state of the lattice at the threshold is specified.

The example is a simplified device stack. Real HfO$_2$ has several polar modes, including stiffer ones; the 48 meV case shows how far the exciton threshold moves if all the lattice strength sits at such an energy. The sheet's own polar phonons are omitted. A rough 0.3 nm gap between sheet and oxide, estimated by multiplying $M_q^2$ by $e^{-2q(0.3\,\text{nm})}$, lowers $P_e$ from 55.8 to 45 meV. A gap of low permittivity also weakens the oxide's screening, which this estimate leaves out; solving the layered electrostatics with a vacuum gap of this width lowers $P_e$ further, to about 35 meV. Treating the sheet's electronic response as instantaneous assumes that the exciton's binding energy is small against the sheet's gap; for a rough 2.5 eV gap the ratio is about 0.1.

Temperature and carrier density are more restrictive for the remote donor. At 10 K the 21.3 meV mode is essentially empty. At 300 K it holds 0.78 phonons on average, and the softer modes at larger $q$ hold more. Because pair excitations cost much more than a phonon, emission and absorption then multiply each mode's part of $L_X$ by about $2n+1$, where $n$ is its occupation. With $n\ge0.78$ the factor is at least about 2.6, which raises $L_X$ to roughly 12 meV or more. The thermal energy of 25.9 meV exceeds the remote donor's binding, so this donor is a low-temperature state. An in-plane field of about $18.4\ \text{meV}/(e\times5.0\ \text{nm})=0.037$ MV/cm is more than enough to pull it apart: the statically screened ion's in-plane pull on the electron nowhere exceeds about half of this. Its orbits overlap near $1/(\pi r^2)=1.3\times10^{12}$ cm$^{-2}$, where $r$ is the rms radius; at such densities the isolated-donor result no longer applies.
